# Quadratic mobility attenuation bends the Y-function and biases straight-line extraction: test program

```python
"""Y-function of a MOSFET with quadratic mobility attenuation.
Result under test: for I = beta*Vd*x/(1 + th1*x + th2*x^2),
    Y = I/sqrt(gm) = G*x/sqrt(1 - th2*x^2),  G = sqrt(beta*Vd),
so th2 > 0 bends Y upward and a straight-line fit gives a threshold
voltage and a low-field mobility that are both too high.
x = Vg - Vt - Vd/2 : overdrive (V);  gm = dI/dVg : transconductance
beta = (W/L)*C*mu0;  th1 (1/V), th2 (1/V^2) : attenuation coefficients
Currents are sampled from the definition and differentiated numerically.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, least_squares

# Rough typical inputs for a silicon device with an HfO2/SiO2 stack
W_OVER_L, LENGTH_CM, WIDTH_CM = 10.0, 1e-4, 1e-3
T_SIO2, T_HFO2, T_EXTRA = 0.7, 2.5, 0.4      # nm; last: inversion-layer depth
K_SIO2, K_HFO2, K_SI = 3.9, 20.0, 11.7
MU0, VT, VD, TH1, TH2 = 250.0, 0.40, 0.05, 0.30, 0.20
LO, HI = 0.30, 1.00                         # fit window in overdrive, V
EPS0 = sc.epsilon_0 * 1e-2                  # F/cm
Q = sc.e
CET = T_SIO2 + T_HFO2 * K_SIO2 / K_HFO2 + T_EXTRA
CAP = K_SIO2 * EPS0 / (CET * 1e-7)          # F/cm^2
BETA = W_OVER_L * CAP * MU0                 # A/V^2
G = np.sqrt(BETA * VD)
V0 = VT + VD / 2


def drain_current(vg, th1=TH1, th2=TH2):
    x = vg - V0
    return BETA * VD * x / (1 + th1 * x + th2 * x * x)


def transconductance(cur, vg, d=1e-4):
    return (cur(vg + d) - cur(vg - d)) / (2 * d)


def y_function(cur, vg):
    return cur(vg) / np.sqrt(transconductance(cur, vg))


def line_fit(cur, lo=LO, hi=HI, n=71):
    """Threshold (V) and mobility (cm2/Vs) from a straight line through Y."""
    vg = V0 + np.linspace(lo, hi, n)
    slope, offset = np.polyfit(vg, y_function(cur, vg), 1)
    return -offset / slope - VD / 2, slope**2 / (VD * W_OVER_L * CAP)


def curved_fit(cur):
    """Threshold, mobility and th2 from the three-parameter law."""
    vg = V0 + np.linspace(LO, HI, 71)
    y = y_function(cur, vg)
    slope, offset = np.polyfit(vg, y, 1)
    ys = y / slope

    def residual(p):
        root = np.sqrt(np.maximum(p[1]**2 + p[2] * ys**2, 1e-9))
        return p[0] + ys / root - vg
    p = least_squares(residual, [-offset / slope, 1.0, 0.0],
                      xtol=1e-13, ftol=1e-13, gtol=1e-15).x
    return p[0] - VD / 2, (p[1] * slope)**2 / (VD * W_OVER_L * CAP), p[2]


# --- closed form of Y, its curvature, and the zero of gm
x = np.linspace(LO, HI, 71)
vg = V0 + x
y = y_function(drain_current, vg)
assert np.allclose(y, G * x / np.sqrt(1 - TH2 * x**2), rtol=1e-6)
d2 = 1e-2
ypp = (y_function(drain_current, vg + d2) - 2 * y
       + y_function(drain_current, vg - d2)) / d2**2
assert np.allclose(ypp, 3 * G * TH2 * x * (1 - TH2 * x**2)**-2.5, rtol=2e-3)
x_peak = brentq(lambda v: transconductance(drain_current, V0 + v), 0.5, 5)
assert abs(x_peak - TH2**-0.5) < 1e-5

# --- without th2 the line is right, whatever th1
for th1 in (0.0, 0.3, 1.0):
    v, m = line_fit(lambda g: drain_current(g, th1, 0.0))
    assert abs(v - VT) < 1e-6 and abs(m / MU0 - 1) < 1e-6

# --- equal source and drain resistances leave Y unchanged
R_TOTAL = 40.0


def current_with_resistance(gate):
    def solve(g):
        def mismatch(i):
            vds = VD - i * R_TOTAL
            xi = (g - i * R_TOTAL / 2) - VT - vds / 2
            return i - BETA * xi * vds / (1 + TH1 * xi + TH2 * xi**2)
        return brentq(mismatch, 0, VD / R_TOTAL, xtol=1e-19, rtol=1e-14)
    return np.array([solve(g) for g in gate])


assert np.allclose(y_function(current_with_resistance, vg), y, rtol=1e-6)
i_drop = 1 - current_with_resistance(vg[-1:])[0] / drain_current(vg[-1])
assert i_drop > 0.05                        # the resistance does matter for I

# --- tangent errors
X0, dt = 0.65, 1e-3
y0 = y_function(drain_current, V0 + X0)
y0p = (y_function(drain_current, V0 + X0 + dt)
       - y_function(drain_current, V0 + X0 - dt)) / (2 * dt)
tan_shift, tan_ratio = X0 - y0 / y0p, y0p**2 / G**2
assert abs(tan_shift - TH2 * X0**3) < 1e-5
assert abs(tan_ratio - (1 - TH2 * X0**2)**-3) < 1e-5

# --- sign of the bias for random windows and coefficients
rng = np.random.default_rng(1)
for _ in range(300):
    t1, t2 = rng.uniform(0, 1), rng.uniform(0.02, 1)
    hi = rng.uniform(0.3, 0.95) / np.sqrt(t2)
    lo = rng.uniform(0.05, 0.8) * hi
    v, m = line_fit(lambda g: drain_current(g, t1, t2), lo, hi)
    assert v > VT and m > MU0
v_neg, m_neg = line_fit(lambda g: drain_current(g, TH1, -0.1))
assert v_neg < VT and m_neg < MU0

# --- first-order size of the bias
c, h = (LO + HI) / 2, (HI - LO) / 2
shift_per_th2, mob_per_th2 = c * (c * c - h * h / 5), 3 * (c * c + h * h / 5)
small = 1e-3
v, m = line_fit(lambda g: drain_current(g, TH1, small), n=2001)
assert abs((v - VT) / small / shift_per_th2 - 1) < 5e-3
assert abs((m / MU0 - 1) / small / mob_per_th2 - 1) < 5e-3

# --- the example: line, its apparent quality, windows, later attenuation
v_line, m_line = line_fit(drain_current)
res = y - np.polyval(np.polyfit(vg, y, 1), vg)
r2 = 1 - np.sum(res**2) / np.sum((y - y.mean())**2)
assert np.count_nonzero(np.diff(np.sign(res))) == 2
v_low, m_low = line_fit(drain_current, 0.3, 0.6)
v_high, m_high = line_fit(drain_current, 0.7, 1.0)
assert v_high > v_low and m_high > m_low
xs = np.array([LO, c, HI])
th_app = (W_OVER_L * CAP * m_line * VD / drain_current(V0 + xs)
          - 1 / (V0 + xs - v_line - VD / 2))
th_true = TH1 + TH2 * xs

# --- two cures
v_cure, m_cure, t_cure = curved_fit(drain_current)
assert abs(v_cure - VT) < 1e-5 and abs(m_cure / MU0 - 1) < 1e-4
assert abs(t_cure - TH2) < 1e-4
yp = (y_function(drain_current, vg + dt)
      - y_function(drain_current, vg - dt)) / (2 * dt)
zs, zo = np.polyfit(vg, np.cbrt(y**3 / yp), 1)
v_z, m_z = -zo / zs - VD / 2, zs**3 / (VD * W_OVER_L * CAP)
assert abs(v_z - VT) < 1e-5 and abs(m_z / MU0 - 1) < 1e-4

# --- neglected effects, sized with the numbers of the example
DOPING, N_INTRINSIC, M_T, VALLEYS = 3e17, 1e10, 0.19, 2
phi300 = sc.k * 300 / Q
psi = 2 * phi300 * np.log(DOPING / N_INTRINSIC)
q_dep = np.sqrt(2 * K_SI * EPS0 * Q * DOPING * psi)
body = 1 + K_SI * EPS0 * Q * DOPING / q_dep / CAP
field_sio2 = (CAP * HI + q_dep) / (K_SIO2 * EPS0) / 1e6
field_hfo2 = field_sio2 * K_SIO2 / K_HFO2


def lagging_current(temp, th2):
    """Charge C*xq lags C*x because the Fermi level must rise (2D subband)."""
    phi = sc.k * temp / Q
    n_t = VALLEYS * M_T * sc.m_e * sc.k * temp / (np.pi * sc.hbar**2) * 1e-4
    a = CAP / (Q * n_t)

    def charge(xv):
        return brentq(lambda s: s + body * phi * (np.log(np.expm1(a * s))
                      - np.log(np.expm1(a * phi))) - xv, 1e-7, 3,
                      xtol=1e-15, rtol=1e-14)
    return lambda g: drain_current(
        V0 + np.array([charge(s) for s in np.atleast_1d(g - V0)]), TH1, th2)


lag = {}
for temp in (300, 400):
    lag[temp] = (line_fit(lagging_current(temp, 0.0)),
                 line_fit(lagging_current(temp, TH2)))
    assert lag[temp][1][0] > lag[temp][0][0]
    assert lag[temp][1][1] > lag[temp][0][1]
false_th2 = curved_fit(lagging_current(300, 0.0))[2]

nodes, weights = np.polynomial.legendre.leggauss(8)


def channel_current(g):
    return sum(w / 2 * drain_current(g + VD / 2 * t)
               for t, w in zip(nodes, weights))


J_LEAK, LEAK_EFOLD, TRAPS = 1.0, 0.2, 1e11  # A/cm2, V, 1/cm2 (rough)
trap_shift = Q * TRAPS / CAP


def leaky_current(g):
    gate = J_LEAK * WIDTH_CM * LENGTH_CM * np.exp((g - V0 - HI) / LEAK_EFOLD)
    return drain_current(g) - gate / 2


def trapping_current(g):
    return drain_current(g - trap_shift * (g - V0 - LO) / (HI - LO))


others = {"mobility varying along channel": line_fit(channel_current),
          "gate leakage": line_fit(leaky_current),
          "trapping in sweep": line_fit(trapping_current)}
for v, m in others.values():
    assert abs(v - v_line) < 0.2 * (v_line - VT)
    assert abs(m - m_line) < 0.2 * (m_line - MU0)

# --- output
print(f"SiO2, HfO2, extra depth: {T_SIO2}, {T_HFO2}, {T_EXTRA} nm")
print(f"relative permittivity SiO2, HfO2, Si: {K_SIO2}, {K_HFO2}, {K_SI}")
print(f"equivalent thickness {CET:.4f} nm, C = {CAP*1e6:.3f} uF/cm2")
print(f"W = {WIDTH_CM*1e4:.0f} um, L = {LENGTH_CM*1e4:.0f} um, Vd = {VD} V")
print(f"true Vt = {VT:.3f} V, true mu0 = {MU0:.1f} cm2/Vs")
print(f"th1 = {TH1} 1/V, th2 = {TH2} 1/V2, window {LO} to {HI} V")
print(f"beta = {BETA*1e3:.3f} mA/V2, G = {G:.5f} A^0.5")
print(f"gm vanishes at overdrive {x_peak:.3f} V")
for k in (0, 35, 70):
    gm_k = transconductance(drain_current, vg[k])
    print(f"x = {x[k]:.2f} V: I = {drain_current(vg[k])*1e6:.2f} uA, "
          f"gm = {gm_k*1e6:.2f} uA/V, Y/G = {y[k]/G:.4f} V")
print(f"LINE FIT: Vt = {v_line:.4f} V, mu0 = {m_line:.1f} cm2/Vs")
print(f"  errors: {(v_line-VT)*1e3:.1f} mV, {(m_line/MU0-1)*100:.1f} %")
print(f"  first order: {TH2*shift_per_th2*1e3:.1f} mV, "
      f"{TH2*mob_per_th2*100:.1f} %")
print(f"  R^2 = {r2:.5f}, largest residual/largest Y = "
      f"{np.max(abs(res))/y[-1]*100:.2f} %")
print(f"tangent at {X0} V: error {tan_shift*1e3:.1f} mV, "
      f"mobility ratio {tan_ratio:.4f}")
print(f"window 0.3-0.6 V: Vt = {v_low:.4f} V, mu0 = {m_low:.1f} cm2/Vs")
print(f"window 0.7-1.0 V: Vt = {v_high:.4f} V, mu0 = {m_high:.1f} cm2/Vs")
for xx, ta, tt in zip(xs, th_app, th_true):
    print(f"attenuation at x = {xx:.2f} V: from line {ta:.3f}, "
          f"true {tt:.3f} 1/V")
print(f"three-parameter fit: Vt = {v_cure:.4f} V, mu0 = {m_cure:.1f} cm2/Vs,"
      f" th2 = {t_cure:.4f} 1/V2")
print(f"(Y^3/Y')^(1/3) line: Vt = {v_z:.4f} V, mu0 = {m_z:.1f} cm2/Vs")
print(f"th2 = -0.1 1/V2, line: Vt = {v_neg:.4f} V, mu0 = {m_neg:.1f} cm2/Vs")
print(f"series R = {R_TOTAL:.0f} ohm: I at window top falls "
      f"{i_drop*100:.1f} %, Y unchanged")
print("NEGLECTED EFFECTS")
print(f"doping {DOPING:.0e} 1/cm3, intrinsic density {N_INTRINSIC:.0e} 1/cm3")
print(f"transverse mass {M_T} m_e, valleys {VALLEYS}, body factor {body:.3f}")
for temp, ((va, ma), (vb, mb)) in lag.items():
    print(f"charge lag {temp} K, th2 = 0: Vt = {va:.4f} V, "
          f"mu0 = {ma:.1f} cm2/Vs")
    print(f"charge lag {temp} K, th2 = {TH2}: Vt = {vb:.4f} V, "
          f"mu0 = {mb:.1f} cm2/Vs")
print(f"false th2 from charge lag alone, 300 K: {false_th2:.4f} 1/V2")
print(f"leakage {J_LEAK} A/cm2 at window top, e-fold {LEAK_EFOLD} V")
print(f"traps filled in sweep {TRAPS:.0e} 1/cm2 = {trap_shift*1e3:.2f} mV")
for name, (v, m) in others.items():
    print(f"{name}: line result moves {(v-v_line)*1e3:+.2f} mV, "
          f"{(m-m_line):+.2f} cm2/Vs")
print(f"body charge correction to Vd/2: {(body-1)*VD/2*1e3:.2f} mV")
print(f"fields at window top: SiO2 {field_sio2:.2f}, "
      f"HfO2 {field_hfo2:.2f} MV/cm")
print("all good")
```

Running it gives:

```
SiO2, HfO2, extra depth: 0.7, 2.5, 0.4 nm
relative permittivity SiO2, HfO2, Si: 3.9, 20.0, 11.7
equivalent thickness 1.5875 nm, C = 2.175 uF/cm2
W = 10 um, L = 1 um, Vd = 0.05 V
true Vt = 0.400 V, true mu0 = 250.0 cm2/Vs
th1 = 0.3 1/V, th2 = 0.2 1/V2, window 0.3 to 1.0 V
beta = 5.438 mA/V2, G = 0.01649 A^0.5
gm vanishes at overdrive 2.236 V
x = 0.30 V: I = 73.62 uA, gm = 217.49 uA/V, Y/G = 0.3027 V
x = 0.65 V: I = 138.13 uA, gm = 152.05 uA/V, Y/G = 0.6793 V
x = 1.00 V: I = 181.27 uA, gm = 96.68 uA/V, Y/G = 1.1180 V
LINE FIT: Vt = 0.4531 V, mu0 = 333.9 cm2/Vs
  errors: 53.1 mV, 33.6 %
  first order: 51.7 mV, 26.8 %
  R^2 = 0.99837, largest residual/largest Y = 2.12 %
tangent at 0.65 V: error 54.9 mV, mobility ratio 1.3032
window 0.3-0.6 V: Vt = 0.4179 V, mu0 = 284.0 cm2/Vs
window 0.7-1.0 V: Vt = 0.5227 V, mu0 = 401.7 cm2/Vs
attenuation at x = 0.30 V: from line 0.882, true 0.360 1/V
attenuation at x = 0.65 V: from line 0.954, true 0.430 1/V
attenuation at x = 1.00 V: from line 0.947, true 0.500 1/V
three-parameter fit: Vt = 0.4000 V, mu0 = 250.0 cm2/Vs, th2 = 0.2000 1/V2
(Y^3/Y')^(1/3) line: Vt = 0.4000 V, mu0 = 250.0 cm2/Vs
th2 = -0.1 1/V2, line: Vt = 0.3745 V, mu0 = 219.5 cm2/Vs
series R = 40 ohm: I at window top falls 12.7 %, Y unchanged
NEGLECTED EFFECTS
doping 3e+17 1/cm3, intrinsic density 1e+10 1/cm3
transverse mass 0.19 m_e, valleys 2, body factor 1.077
charge lag 300 K, th2 = 0: Vt = 0.4372 V, mu0 = 215.5 cm2/Vs
charge lag 300 K, th2 = 0.2: Vt = 0.4721 V, mu0 = 263.2 cm2/Vs
charge lag 400 K, th2 = 0: Vt = 0.4379 V, mu0 = 208.0 cm2/Vs
charge lag 400 K, th2 = 0.2: Vt = 0.4714 V, mu0 = 251.8 cm2/Vs
false th2 from charge lag alone, 300 K: 0.0445 1/V2
leakage 1.0 A/cm2 at window top, e-fold 0.2 V
traps filled in sweep 1e+11 1/cm2 = 7.37 mV
mobility varying along channel: line result moves +0.04 mV, -0.06 cm2/Vs
gate leakage: line result moves +0.42 mV, +0.66 cm2/Vs
trapping in sweep: line result moves -3.53 mV, -4.76 cm2/Vs
body charge correction to Vd/2: 1.92 mV
fields at window top: SiO2 7.16, HfO2 1.40 MV/cm
all good
```
